**Best grid span for bond lengths and frequencies from noisy energies**

Energies with independent errors of standard deviation s are fitted on a symmetric grid of M points and half-span L; k, g and h are the second, third and fourth derivatives of the potential at its minimum, and m2, m4, m6 are mean powers of the scaled grid points. For a centred parabola fit the rms error is least at L⁶ = 18 s² m2/(M g² m4²) for the bond length and at L⁴ = 24 s/(√(MD) |h| q) for the frequency, with D = m4 − m2² and q = (m6 − m2 m4)/D. The program asserts that the noise formulas agree with least-squares fits to random data, and the leading bias formulas with noiseless fits to a Morse curve, including off-centre grids. It also asserts that the predicted spans and rms errors agree, within 5 % and 6 %, with those of the full nonlinear estimators at two noise levels. In the example the best half-spans are 0.0636 bohr for the bond length and 0.1677 bohr for the frequency. At a half-span of 0.169 bohr, placing the grid centre 0.03 bohr on the short side of the minimum raises the parabola's frequency bias from 0.89 % to 5.46 %, while that of a cubic fit changes from 0.89 % to 0.83 %.

## Verification by program

```python
"""Bond length and frequency from noisy energies on a symmetric grid.

Result under test: for a potential k x^2/2 + g x^3/6 + h x^4/24 + ... sampled
at M points of half-span L with independent errors of standard deviation s,
least-squares fits have predictable noise and anharmonic bias, and the rms
error is least at a span that differs for bond length and frequency.
m2, m4, m6 are mean powers of the scaled grid points t in [-1, 1];
offset = true minimum minus grid centre. Atomic units inside.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

depth, alpha, r_eq, mass = 0.2, 1.0, 2.0, 10000.0
M, s_main, offset_demo = 7, 1.0e-4, 0.03
t = np.linspace(-1.0, 1.0, M)
m2, m4, m6 = (np.mean(t**n) for n in (2, 4, 6))
D = m4 - m2**2
q = (m6 - m2 * m4) / D
k, g, h = (depth * (-alpha)**n * (2**n - 2) for n in (2, 3, 4))


def morse(x):
    return depth * np.expm1(-alpha * x)**2


def fit(energies, L, degree):
    """Minimum (relative to grid centre) and curvature there, from a fit."""
    design = np.vander(t, degree + 1, increasing=True)
    coef = energies @ np.linalg.pinv(design).T
    b, c = coef[..., 1] / L, coef[..., 2] / L**2
    e = coef[..., 3] / L**3 if degree == 3 else 0.0
    curvature = np.sqrt(4 * c**2 - 12 * b * e)
    return -2 * b / (2 * c + curvature), curvature


def relative_frequency_error(curvature):
    return np.sqrt(curvature / k) - 1.0


# Leading-order formulas for a centred grid
def length_noise(L, s):
    return s / (k * L * np.sqrt(M * m2))


def length_bias(L):
    return -g * L**2 * m4 / (6 * k * m2)


def freq_noise(L, s, degree=2):
    variance = s**2 / (M * D * k**2 * L**4)
    if degree == 3:
        variance += g**2 * s**2 * m6 / (4 * k**4 * M * (m2*m6 - m4**2) * L**2)
    return np.sqrt(variance)


def freq_bias(L):
    return h * q * L**2 / (24 * k)


def best_length_span(s):
    return (18 * s**2 * m2 / (M * g**2 * m4**2))**(1 / 6)


def best_freq_span(s):
    return (24 * s / (np.sqrt(M * D) * abs(h) * q))**0.25


def best_cubic_span(s):
    P = s**2 / (M * D * k**2)
    P1 = g**2 * s**2 * m6 / (4 * k**4 * M * (m2 * m6 - m4**2))
    Q = h * q / (24 * k)
    start = best_freq_span(s)
    return brentq(lambda L: Q**2 * L**8 - P - P1 * L**2 / 2,
                  0.5 * start, 5 * start)


# Derivatives of the Morse curve, by numerical differentiation
mp.mp.dps = 40
for order, value in ((2, k), (3, g), (4, h)):
    numeric = mp.diff(lambda x: depth * (1 - mp.exp(-alpha * x))**2, 0, order)
    assert abs(float(numeric) - value) < 1e-8

rng = np.random.default_rng(2024)
noise = rng.standard_normal((100000, M))

# Noise of the parabola fit on an off-centre grid, harmonic curve
L, d, s = 0.2, 0.05, 1.0e-6
root, curv = fit(k / 2 * (L * t - d)**2 + s * noise, L, 2)
var_b, var_c = s**2 / (M * m2 * L**2), s**2 / (M * D * L**4)
assert abs(np.std(root) / (np.sqrt(var_b + 4*d**2*var_c) / k) - 1) < 0.015
assert abs(np.std(relative_frequency_error(curv)) / freq_noise(L, s) - 1) < 0.015

# Noise of the cubic-fit frequency, on a curve the cubic can represent
L = 0.3
x = L * t
_, curv = fit(k * x**2 / 2 + g * x**3 / 6 + s * noise, L, 3)
sampled = np.std(relative_frequency_error(curv))
assert abs(sampled / freq_noise(L, s, 3) - 1) < 0.015

# Bias without noise; small spans isolate the leading order
L = 1.0e-3
root, curv = fit(morse(L * t), L, 2)
assert abs(root / length_bias(L) - 1) < 0.02
assert abs(relative_frequency_error(curv) / freq_bias(L) - 1) < 0.02
d = 0.7 * L
root, curv = fit(morse(L * t - d), L, 2)
predicted = g / (2 * k) * (d**2 - L**2 * m4 / (3 * m2))
assert abs((root - d) / predicted - 1) < 0.02
assert abs(relative_frequency_error(curv) / (-g * d / (2 * k)) - 1) < 0.02
_, curv = fit(morse(L * t - d), L, 3)
predicted = h * (q * L**2 - 6 * d**2) / (24 * k)
assert abs(relative_frequency_error(curv) / predicted - 1) < 0.02


def sampled_rms(L, s, degree, quantity):
    root, curv = fit(morse(L * t) + s * noise, L, degree)
    err = root if quantity == "length" else relative_frequency_error(curv)
    return np.sqrt(np.mean(err**2))


# Optimal spans against direct minimization of the sampled rms error.
# Tolerances cover second-order noise terms, a few percent at these s.
results = {}
for s in (s_main, s_main / 8):
    cases = (
        ("length", 2, best_length_span(s), length_noise, length_bias),
        ("frequency", 2, best_freq_span(s), freq_noise, freq_bias),
        ("frequency", 3, best_cubic_span(s),
         lambda L, s: freq_noise(L, s, 3), freq_bias))
    for quantity, degree, span, noise_law, bias_law in cases:
        found = minimize_scalar(
            lambda L: sampled_rms(L, s, degree, quantity),
            bounds=(0.8 * span, 1.3 * span), method="bounded",
            options={"xatol": 1e-4 * span})
        law = np.hypot(noise_law(span, s), bias_law(span))
        rms = sampled_rms(span, s, degree, quantity)
        assert abs(found.x / span - 1) < 0.05, (quantity, degree, found.x, span)
        assert abs(rms / law - 1) < 0.06, (quantity, degree, rms, law)
        results[quantity, degree, s] = (span, found.x, law, rms)

# Worked example
to_cm = const.value("hartree-inverse meter relationship") / 100
to_pm = const.value("Bohr radius") * 1e12
omega = np.sqrt(k / mass) * to_cm
LR, LR_mc, errR, errR_mc = results["length", 2, s_main]
LW, LW_mc, errW, errW_mc = results["frequency", 2, s_main]
LC, LC_mc, errC, errC_mc = results["frequency", 3, s_main]

print(f"Morse depth {depth:.2f} hartree, range parameter {alpha:.1f} 1/bohr")
print(f"True bond length {r_eq:.2f} bohr, reduced mass {mass:.0f} m_e")
print(f"Points M = {M}, energy error s = {s_main:.1e} hartree")
print(f"k = {k:.3f} hartree/bohr^2, g = {g:.3f} hartree/bohr^3")
print(f"h = {h:.3f} hartree/bohr^4")
print(f"True harmonic frequency {omega:.1f} cm^-1")
print(f"m2 = {m2:.4f}, m4 = {m4:.4f}, m6 = {m6:.4f} (no unit)")
print(f"D = {D:.4f}, q = {q:.4f} (no unit)")
print("-- bond length, parabola, centred grid")
print(f"best half-span: formula {LR:.4f}, sampled {LR_mc:.4f} bohr")
print(f"noise {length_noise(LR, s_main):.5f} bohr, bias {length_bias(LR):.5f} bohr")
print(f"rms error: formula {errR:.5f}, sampled {errR_mc:.5f} bohr")
print(f"rms error from formula {errR * to_pm:.3f} pm")
print(f"curvature noise sigma_k/k at this span {2*freq_noise(LR, s_main):.4f}")
print("-- frequency, parabola, centred grid")
print(f"best half-span: formula {LW:.4f}, sampled {LW_mc:.4f} bohr")
print(f"noise {100*freq_noise(LW, s_main):.3f} %, bias {100*freq_bias(LW):.3f} %")
print(f"rms error: formula {100*errW:.3f} %, sampled {100*errW_mc:.3f} %")
print(f"rms error from formula {errW * omega:.2f} cm^-1")
print("-- each quantity at the span best for the other (formulas)")
swapR = np.hypot(length_noise(LW, s_main), length_bias(LW))
swapW = np.hypot(freq_noise(LR, s_main), freq_bias(LR))
print(f"bond length rms error at frequency span {swapR:.5f} bohr")
print(f"frequency rms error at bond-length span {100*swapW:.3f} %")
print("-- frequency, cubic fit, centred grid")
print(f"best half-span: formula {LC:.4f}, sampled {LC_mc:.4f} bohr")
print(f"noise {100*freq_noise(LC, s_main, 3):.3f} %, bias {100*freq_bias(LC):.3f} %")
print(f"rms error: formula {100*errC:.3f} %, sampled {100*errC_mc:.3f} %")
print(f"rms error from formula {errC * omega:.2f} cm^-1")
print(f"-- noiseless fits, grid offset {offset_demo:.2f} bohr, half-span {LC:.4f} bohr")
shifts = {}
for degree, name in ((2, "parabola"), (3, "cubic")):
    centred = relative_frequency_error(fit(morse(LC * t), LC, degree)[1])
    moved = relative_frequency_error(
        fit(morse(LC * t - offset_demo), LC, degree)[1])
    shifts[degree] = moved - centred
    print(f"{name}: frequency bias centred {100*centred:.3f} %, "
          f"offset {100*moved:.3f} %")
assert abs(shifts[3]) < 0.15 * abs(shifts[2])
print(f"first-order offset bias of parabola {100*(-g*offset_demo/(2*k)):.3f} %")
print("-- energy error divided by 8: sampled rms error falls by the factor")
for key, name, power in ((("length", 2), "bond length", 2 / 3),
                         (("frequency", 2), "frequency, parabola", 1 / 2)):
    ratio = results[key + (s_main,)][3] / results[key + (s_main / 8,)][3]
    print(f"{name}: {ratio:.3f} (power law {8**power:.3f})")
    assert abs(ratio / 8**power - 1) < 0.06
print("no test failed")
```

Printed output:

```
Morse depth 0.20 hartree, range parameter 1.0 1/bohr
True bond length 2.00 bohr, reduced mass 10000 m_e
Points M = 7, energy error s = 1.0e-04 hartree
k = 0.400 hartree/bohr^2, g = -1.200 hartree/bohr^3
h = 2.800 hartree/bohr^4
True harmonic frequency 1388.1 cm^-1
m2 = 0.4444, m4 = 0.3457, m6 = 0.3112 (no unit)
D = 0.1481, q = 1.0635 (no unit)
-- bond length, parabola, centred grid
best half-span: formula 0.0636, sampled 0.0651 bohr
noise 0.00223 bohr, bias 0.00157 bohr
rms error: formula 0.00273, sampled 0.00279 bohr
rms error from formula 0.144 pm
curvature noise sigma_k/k at this span 0.1212
-- frequency, parabola, centred grid
best half-span: formula 0.1677, sampled 0.1674 bohr
noise 0.873 %, bias 0.873 %
rms error: formula 1.234 %, sampled 1.223 %
rms error from formula 17.13 cm^-1
-- each quantity at the span best for the other (formulas)
bond length rms error at frequency span 0.01097 bohr
frequency rms error at bond-length span 6.063 %
-- frequency, cubic fit, centred grid
best half-span: formula 0.1693, sampled 0.1704 bohr
noise 0.921 %, bias 0.889 %
rms error: formula 1.281 %, sampled 1.312 %
rms error from formula 17.78 cm^-1
-- noiseless fits, grid offset 0.03 bohr, half-span 0.1693 bohr
parabola: frequency bias centred 0.889 %, offset 5.464 %
cubic: frequency bias centred 0.894 %, offset 0.829 %
first-order offset bias of parabola 4.500 %
-- energy error divided by 8: sampled rms error falls by the factor
bond length: 4.065 (power law 4.000)
frequency, parabola: 2.817 (power law 2.828)
no test failed
```
